# Why semilocal kinetic-energy functionals miss Friedel oscillations in the electron gas: a numerical check

```python
# Under test (Hartree units, spin-unpolarized, 3D). K(q): second functional derivative of the
# kinetic energy at uniform density n0; k = K kF/pi^2; eta = q/(2 kF).
# Exact: k = 1/L, L = 1/2+(1-eta^2)/(4 eta) ln|(1+eta)/(1-eta)| (Lindhard), log-infinite slope at
# eta=1, giving dn -> v(2kF) kF cos(2kF r)/(4 pi^3 r^3). Semilocal t = t_TF F(p,Q):
# k = 1+(9/5)F_p eta^2+(9/10)F_QQ eta^4, a polynomial, giving exponentially damped dn.
# K atom: Kohn-Sham D = 4 pi r^2 n has shells about 2 pi apart in the phase 2*int p dr;
# TF and TF+(1/9)vW densities in the same potential have one maximum.
import numpy as np, sympy as sp, mpmath as mp
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.linalg import eigh
from scipy.special import spherical_jn
from scipy.interpolate import CubicSpline
from scipy.constants import physical_constants as pc
pi = np.pi
rs = 4.0; n0 = 3/(4*pi*rs**3); kF = (3*pi**2*n0)**(1/3); cF = 0.3*(3*pi**2)**(2/3)
print(f"gas: rs={rs} bohr, n0={n0:.6f} bohr^-3, kF={kF:.5f} bohr^-1, EF={kF**2/2:.5f} Ha")
print(f"pi^2/kF={pi**2/kF:.4f} Ha bohr^3; Friedel wavelength pi/kF={pi/kF:.4f} bohr"
      f" = {pi/kF*pc['Bohr radius'][0]*1e10:.4f} Angstrom")
def L(eta, g=0.0):  # g moves the branch points off the real axis
    return 0.5+(1-eta**2)/(8*eta)*np.log1p(4*eta/((1-eta)**2+g*g+1e-300))
def panels(edges, m):
    x, w = np.polynomial.legendre.leggauss(m); a, b = edges[:-1, None], edges[1:, None]
    return ((a+b)/2+(b-a)/2*x).ravel(), ((b-a)/2*w).ravel()

def chi_sum(q):  # sum over the Fermi sphere, principal value in k_z
    return -quad(lambda z: kF**2-z*z, -kF, kF, weight='cauchy', wvar=-q/2)[0]/(2*pi**2*q)
def k_bloch(eta, v0=1e-3, nk=3000, M=5):  # kinetic energy of the gas in v0 cos(qz), fixed n0
    q = 2*kF*eta; dk = q/nk; k = (np.arange(nk)+0.5)*dk-q/2; i = np.arange(2*M+1)
    H = np.zeros((nk, 2*M+1, 2*M+1)); H[:, i, i] = 0.5*(k[:, None]+q*(i-M))**2
    H[:, i[:-1], i[1:]] = v0/2; H[:, i[1:], i[:-1]] = v0/2
    e, c = np.linalg.eigh(H); wt = dk/(2*pi*pi)
    mu = brentq(lambda m: wt*np.maximum(m-e, 0).sum()-n0, 0.05, 0.2, xtol=1e-16)
    occ = np.maximum(mu-e, 0); E = wt*(occ*e+occ**2/2).sum()
    n1 = wt*(occ*(c[:, :-1, :]*c[:, 1:, :]).sum(axis=1)).sum()
    return 4*(E-v0*n1-cF*n0**(5/3))/(2*n1)**2*kF/pi**2
rr, wr = panels(np.linspace(0, 3000, 3001), 10)
chi_r = -(2*kF*rr)**2*spherical_jn(1, 2*kF*rr)/(8*pi**3*rr**4)
for eta in (0.4, 0.8, 1.3):
    q = 2*kF*eta; chi = -kF/pi**2*L(eta); kb = k_bloch(eta)
    assert abs(chi_sum(q)/chi-1) < 1e-8
    assert abs(4*pi/q*np.sum(wr*rr*np.sin(q*rr)*chi_r)/chi-1) < 1e-4
    assert abs(kb*L(eta)-1) < 2e-3
    print(f"eta={eta}: k from Bloch kinetic energy={kb:.4f}, 1/L={1/L(eta):.4f} (dimensionless)")

# name: (F(p,Q), F_p, F_QQ)
muA, kap = 0.23889, 0.804
funcs = {"TF": (lambda p, Q: 1+0*p, 0, 0), "GE2": (lambda p, Q: 1+5/27*p, 5/27, 0),
         "APBEK": (lambda p, Q: 1+kap-kap/(1+muA*p/kap), muA, 0),
         "TF+vW": (lambda p, Q: 1+5/3*p, 5/3, 0),
         "GE4": (lambda p, Q: 1+5/27*p+20/9*Q+8/81*Q*Q-p*Q/9+8/243*p*p, 5/27, 16/81)}
def k_energy(F, eta, a=1e-3):
    q = 2*kF*eta; th = 2*pi*np.arange(256)/256; n = n0*(1+a*np.cos(th)); k2 = (3*pi**2*n)**(2/3)
    p = (n0*a*q*np.sin(th))**2/(4*k2*n*n); Q = -n0*a*q*q*np.cos(th)/(4*k2*n)
    return 4*(np.mean(cF*n**(5/3)*F(p, Q))-cF*n0**(5/3))/(n0*a)**2*kF/pi**2
etas = np.array([0.5, 1.0, 1.5, 2.0])
print("scaled kernel k (dimensionless) at eta =", *etas)
print("  exact 1/L", *[f"{v:.4f}" for v in 1/L(etas)])
print("  exact Pauli 1/L-3eta^2", *[f"{v:.4f}" for v in 1/L(etas)-3*etas**2])
for name, (F, Fp, FQQ) in funcs.items():
    kp = 1+1.8*Fp*etas**2+0.9*FQQ*etas**4
    for eta, v in zip(etas, kp):
        assert abs(k_energy(F, eta)/v-1) < 1e-4
    print(f"  {name} (lambda={0.6*Fp:.4f})", *[f"{v:.4f}" for v in kp])

x = sp.symbols('x'); R = sp.Rational
at = sp.series((sp.log(1+x)-sp.log(1-x))/2, x, 0, 13).removeO()
Ls = sp.expand(R(1, 2)+(1-x**2)/(2*x)*at); Ll = sp.expand((R(1, 2)+(x**2-1)/(2*x)*at)/x**2)
cut = lambda s: sum(s.coeff(x, j)*x**j for j in range(9))
assert all(Ls.coeff(x, 2*j) == -R(1, 4*j*j-1) for j in range(1, 5))
small = sp.series(1/cut(Ls), x, 0, 6).removeO(); large = sp.series(1/cut(Ll), x, 0, 6).removeO()
cs = [small.coeff(x, j) for j in (0, 2, 4)]; cl = [large.coeff(x, j) for j in (0, 2, 4)]
assert cs == [1, R(1, 3), R(8, 45)] and cl == [3, -R(3, 5), -R(24, 175)]
print("1/L coefficients: eta^0,2,4:", *cs, "; eta^2,0,-2:", *cl)
c = [1.0]
for j in range(1, 201):
    c.append(sum(c[j-i]/(4*i*i-1) for i in range(1, j+1)))
part = lambda eta, m: sum(c[j]*eta**(2*j) for j in range(m+1))
assert abs(part(0.9, 200)*L(0.9)-1) < 1e-9 and part(1.2, 40) > 100/L(1.2)
print(f"series to eta^20,40,80 at eta=1.2: {part(1.2,10):.2f} {part(1.2,20):.1f} "
      f"{part(1.2,40):.0f}; exact {1/L(1.2):.4f}")
mp.mp.dps = 40
invL = lambda e: 1/(mp.mpf(1)/2+(1-e*e)/(4*e)*mp.log(abs((1+e)/(1-e))))
for d in ('1e-6', '1e-10'):
    d = mp.mpf(d); s = [mp.diff(invL, 1+sg*d, h=d*mp.mpf('1e-8')) for sg in (-1, 1)]
    assert all(abs(v-(2*mp.log(2/d)-2)) < 1e-2 for v in s)
    print(f"slope of 1/L at 1-+{float(d):.0e}: {float(s[0]):.3f} {float(s[1]):.3f};"
          f" 2ln(2/d)-2={float(2*mp.log(2/d)-2):.3f}")

# linear response to v(r) = -U exp(-r^2/(2 sig^2))
U, sig = 0.01, 1.0
vq = lambda q: -U*(2*pi)**1.5*sig**3*np.exp(-q*q*sig**2/2)
gs = np.geomspace(1e-9, 0.02, 25)
q, wq = panels(np.unique(np.r_[np.linspace(0, 10, 501), 2*kF, 2*kF-gs, 2*kF+gs]), 16)
dn = lambda r, chi: np.sum(wq*q*np.sin(q*r)*chi*vq(q))/(2*pi**2*r)
tail = lambda r: vq(2*kF)*kF*np.cos(2*kF*r)/(4*pi**3*r**3)
chi0 = -kF/pi**2*L(q/(2*kF)); r1, r2 = 4*pi/(2*kF), 40*pi/(2*kF)
print(f"well: U={U} Ha, sigma={sig} bohr, v(2kF)={vq(2*kF):.5f} Ha bohr^3")
for r in (r1, r2):
    print(f"r={r:.3f} bohr: dn exact={dn(r,chi0):.4e}, asymptote={tail(r):.4e} bohr^-3")
assert abs(dn(r2, chi0)/tail(r2)-1) < 0.01
eps = 1+1/(2*pi*kF); scr = dn(r2, chi0/(1-4*pi*chi0/q**2))/tail(r2)
assert abs(scr*eps**2-1) < 0.02
print(f"screened/bare tail={scr:.4f}, eps(2kF)={eps:.4f}, 1/eps^2={eps**-2:.4f}")
g = 0.05; y = 2*kF*g*r2; eg = np.linspace(0.01, 5, 20001); dL = np.max(abs(L(eg, g)-L(eg)))
sm = dn(r2, -kF/pi**2*L(q/(2*kF), g))/tail(r2)
assert dL < 0.25*g and abs(sm/((1+y)*np.exp(-y))-1) < 0.05
print(f"smoothed gamma={g}: max|dL|={dL:.4f}, y={y:.3f}, tail ratio={sm:.4f},"
      f" (1+y)e^-y={(1+y)*np.exp(-y):.4f}")
for name, screened in (("GE2", 0), ("TF+vW", 0), ("GE4", 0), ("TF+vW", 1)):
    _, Fp, FQQ = funcs[name]
    den = np.poly1d([0.9*FQQ/(2*kF)**4, 0, 1.8*Fp/(2*kF)**2, 0, 1])*(pi**2/kF)
    num = np.poly1d([-1.0])
    if screened:
        den = den*np.poly1d([1, 0, 0])+4*pi; num = np.poly1d([-1.0, 0, 0])
    po = np.array([z for z in den.roots if z.imag > 0])
    res = lambda r: np.sum(po*num(po)*vq(po)*np.exp(1j*po*r)/den.deriv()(po)).real/(2*pi*r)
    a = np.array([dn(r, num(q)/den(q)) for r in (7., 8., 9.)])
    b = np.array([res(r) for r in (7., 8., 9.)])
    assert np.max(abs(a-b)) < 1e-5*np.max(abs(a)) and np.min(po.imag) > 0.5*kF
    print(f"{name}{' screened' if screened else ''}: pole q/2kF={abs(po[0].real)/(2*kF):.4f}"
          f"+{po[0].imag/(2*kF):.4f}i, dn({r1:.2f} bohr)={res(r1):.3e} bohr^-3")

# K atom. x = ln r, radial function u = sqrt(r) w(x), sinc DVR; D = r * sum f w^2
Z = 19; h = 0.085; xg = np.arange(np.log(1e-10), np.log(40), h); r = np.exp(xg); n = len(r)
dij = np.subtract.outer(np.arange(n), np.arange(n)); sg = (-1.0)**dij; ds = np.where(dij == 0, 1, dij)
T = np.where(dij == 0, pi**2/6, sg/ds**2)/h**2; D1 = np.where(dij == 0, 0, sg/ds)/h
def levels(v, l, m, shift=250.0):
    th, w = eigh(np.diag(r*r), T+np.diag((l+0.5)**2/2+r*r*(v+shift)), subset_by_index=[n-m, n-1])
    w = w[:, ::-1]
    return 1/th[::-1]-shift, w/np.sqrt(h*(r*r)@(w*w))
assert np.allclose(levels(-Z/r, 0, 3)[0], -Z*Z/(2*np.array([1., 4, 9])), rtol=1e-5)
assert np.allclose(levels(-Z/r, 1, 2)[0], -Z*Z/(2*np.array([4., 9])), rtol=1e-5)
f = np.array([2., 2, 2, 1, 6, 6]); ll = np.array([0, 0, 0, 0, 1, 1])
integ = lambda y: h*np.sum(y*r)
s = (Z-1)*(1-1/(1+1.6*r)**2)/r
for it in range(120):
    v = -Z/r+s; e0, w0 = levels(v, 0, 4); e1, w1 = levels(v, 1, 2)
    e = np.r_[e0, e1]; w = np.c_[w0, w1]; W2 = (w*w)@f; D = r*W2
    out = CubicSpline(xg, D).antiderivative()(xg)
    vH = CubicSpline(xg, D*r).antiderivative()(xg)/r+out[-1]-out
    vx = -(3*W2/(4*pi*r)/pi)**(1/3); err = integ(D*abs(vH+vx-s))
    if err < 1e-6:
        break
    s = s+0.4*(vH+vx-s)
Ts = f@e-integ(D*v); E = Ts+integ(D*(-Z/r+vH/2+0.75*vx)); eH = e[3]
assert err < 1e-6 and abs(E/Ts+1) < 1e-4 and eH == e.max()
print(f"K atom x-only LDA: E={E:.3f} Ha, Ts={Ts:.3f} Ha")
print("eps 1s 2s 3s 4s 2p 3p (Ha):", *[f"{v_:.3f}" for v_ in e])
def extrema(yv, lo, hi, sign):
    sp_ = CubicSpline(xg, yv); z = sp_.derivative().roots(extrapolate=False)
    return [t for t in z if np.log(lo) < t < np.log(hi) and sign*sp_(t, 2) < 0 and sp_(t) > 1e-6]
fmt = lambda ts: " ".join(f"{np.exp(t):.3f}" for t in ts)
mx = extrema(D, 1e-3, 15, 1); mn = extrema(D, 1e-3, 15, -1)
print("KS maxima of D (bohr):", fmt(mx)); print("KS minima of D (bohr):", fmt(mn))
print("KS D at maxima (bohr^-1):", *[f"{float(CubicSpline(xg, D)(t)):.3f}" for t in mx])
ph = CubicSpline(xg, 2*r*np.sqrt(np.maximum(2*(eH-v), 0)))
phase = [float(ph.integrate(mx[i], mx[i+1]))/(2*pi) for i in (0, 1)]
assert len(mx) >= 3 and all(abs(p_-1) < 0.25 for p_ in phase)
print(f"phase 2*int p dr / 2pi between maxima 1-2, 2-3: {phase[0]:.3f} {phase[1]:.3f}")
W = np.sqrt(W2); dw = D1@w; dW = ((w*dw)@f)/W
vP = 0.5*((dw*dw)@f-dW**2+(w*w)@(f*ll*(ll+1)))/(r*r*W2)+((w*w)@(f*(eH-e)))/W2
vP2 = eH-v-(T@W+W/8)/(r*r*W); m = (r > 0.02) & (r < 6)
assert np.all(abs(vP-vP2)[m] < 5e-3*(1+abs(vP[m]))) and np.all(vP[m] > 0)
vPc = np.where(r > 1e-4, vP, 0.0); pm = extrema(vPc, 0.02, 6, 1)
assert len(pm) >= 1
print("Pauli potential maxima (bohr):", fmt(pm))
print("  values (Ha):", *[f"{float(CubicSpline(xg, vPc)(t)):.3f}" for t in pm],
      f"; at r=0.01 bohr: {float(CubicSpline(xg, vPc)(np.log(0.01))):.2f}")

# orbital-free densities for Z electrons in the fixed Kohn-Sham potential v
D_TF = lambda mu: 4*r*r*np.maximum(2*(mu-v), 0)**1.5/(3*pi)
muTF = brentq(lambda mu: integ(D_TF(mu))-Z, -2, 0.02)
edge = r[(D_TF(muTF) > 0)].max()*np.exp(-2*h)
mTF = extrema(D_TF(muTF), 1e-3, min(edge, 15), 1)
lam = 1/9; cc = 0.5*(3*pi/(4*r))**(2/3); Kin = lam*(T+np.eye(n)/8)
def solve_of(mu):  # Newton iteration descending from a supersolution
    u = ((1.5*Z/r+0.1)/cc)**0.75
    for _ in range(80):
        gq = r*r*cc*abs(u)**(4/3)
        un = np.linalg.solve(Kin+np.diag(r*r*(v-mu)+7/3*gq), 4/3*gq*u)
        done = np.max(abs(un-u)) < 1e-10*np.max(abs(un)); u = un
        if done:
            break
    return u
muW = brentq(lambda mu: h*np.sum((r*solve_of(mu))**2)-Z, -2, 0.02, xtol=1e-9)
u = solve_of(muW); DW = r*u*u
TW = h*u@Kin@u+integ(DW*cF*(u*u/(4*pi*r))**(2/3))
vir = integ(DW*(Z/r+CubicSpline(xg, s)(xg, 1)))
assert abs(2*TW/vir-1) < 1e-4 and muW < 0 and muTF < 0
mW = extrema(DW, 1e-3, 15, 1)
assert len(mTF) == 1 and len(mW) == 1
print(f"TF in KS potential: mu={muTF:.4f} Ha, maxima of D (bohr): {fmt(mTF)}")
print(f"TF+vW/9 in KS potential: mu={muW:.4f} Ha, T={TW:.2f} Ha, maxima of D (bohr): {fmt(mW)}")
print(f"  its D at the maximum={DW.max():.2f} bohr^-1; int|D_KS-D_OF|dr={integ(abs(D-DW)):.3f} electrons")
print("PASS")
```

Running it gives:

```
gas: rs=4.0 bohr, n0=0.003730 bohr^-3, kF=0.47979 bohr^-1, EF=0.11510 Ha
pi^2/kF=20.5707 Ha bohr^3; Friedel wavelength pi/kF=6.5479 bohr = 3.4650 Angstrom
eta=0.4: k from Bloch kinetic energy=1.0584, 1/L=1.0584 (dimensionless)
eta=0.8: k from Bloch kinetic energy=1.3384, 1/L=1.3384 (dimensionless)
eta=1.3: k from Bloch kinetic energy=4.3531, 1/L=4.3531 (dimensionless)
scaled kernel k (dimensionless) at eta = 0.5 1.0 1.5 2.0
  exact 1/L 1.0965 2.0000 6.0716 11.3610
  exact Pauli 1/L-3eta^2 0.3465 -1.0000 -0.6784 -0.6390
  TF (lambda=0.0000) 1.0000 1.0000 1.0000 1.0000
  GE2 (lambda=0.1111) 1.0833 1.3333 1.7500 2.3333
  APBEK (lambda=0.1433) 1.1075 1.4300 1.9675 2.7200
  TF+vW (lambda=1.0000) 1.7500 4.0000 7.7500 13.0000
  GE4 (lambda=0.1111) 1.0944 1.5111 2.6500 5.1778
1/L coefficients: eta^0,2,4: 1 1/3 8/45 ; eta^2,0,-2: 3 -3/5 -24/175
series to eta^20,40,80 at eta=1.2: 5.04 27.0 6381; exact 3.5690
slope of 1/L at 1-+1e-06: 27.017 27.018; 2ln(2/d)-2=27.017
slope of 1/L at 1-+1e-10: 45.438 45.438; 2ln(2/d)-2=45.438
well: U=0.01 Ha, sigma=1.0 bohr, v(2kF)=-0.09939 Ha bohr^3
r=13.096 bohr: dn exact=-1.7449e-07, asymptote=-1.7119e-07 bohr^-3
r=130.957 bohr: dn exact=-1.7122e-10, asymptote=-1.7119e-10 bohr^-3
screened/bare tail=0.5641, eps(2kF)=1.3317, 1/eps^2=0.5639
smoothed gamma=0.05: max|dL|=0.0102, y=6.283, tail ratio=0.0136, (1+y)e^-y=0.0136
GE2: pole q/2kF=0.0000+1.7321i, dn(13.10 bohr)=1.804e-13 bohr^-3
TF+vW: pole q/2kF=0.0000+0.5774i, dn(13.10 bohr)=1.176e-08 bohr^-3
GE4: pole q/2kF=0.8468+1.2863i, dn(13.10 bohr)=-3.449e-12 bohr^-3
TF+vW screened: pole q/2kF=0.3896+0.5643i, dn(13.10 bohr)=4.620e-09 bohr^-3
K atom x-only LDA: E=-596.699 Ha, Ts=596.699 Ha
eps 1s 2s 3s 4s 2p 3p (Ha): -128.331 -12.775 -1.233 -0.064 -10.219 -0.647
KS maxima of D (bohr): 0.056 0.272 1.104
KS minima of D (bohr): 0.132 0.727
KS D at maxima (bohr^-1): 22.105 22.722 6.695
phase 2*int p dr / 2pi between maxima 1-2, 2-3: 0.909 1.130
Pauli potential maxima (bohr): 0.099 0.576
  values (Ha): 177.449 17.989 ; at r=0.01 bohr: 128.90
TF in KS potential: mu=-0.1803 Ha, maxima of D (bohr): 0.134
TF+vW/9 in KS potential: mu=-0.2022 Ha, T=644.52 Ha, maxima of D (bohr): 0.138
  its D at the maximum=20.11 bohr^-1; int|D_KS-D_OF|dr=5.205 electrons
PASS
```
